# Spin-orbit effects on phonons and electron-phonon coupling in an fcc p band: a numerical check

```python
"""
Spin-orbit coupling, lattice stiffness and electron-phonon coupling
in an fcc p-band model with two electrons per atom.

Results under test:
 (a) for a uniform stretch, dH/dr = -kappa (H - xi l), l = L.S/hbar^2,
     so its interband elements are kappa xi <m|l|n>;
 (b) the resulting second-order formula for the stretch stiffness;
 (c) for one displaced atom the Fermi-surface sum of |g|^2 is
     2 sum_j a_j c_j, where a_j is the state density per j orbital and
     c_j the weight of D|u> in channel j (j = 1/2, 3/2);
 (d) the corresponding electronic force constant of one atom.
Symbols: xi spin-orbit strength, kappa decay of hopping, D(k) Bloch sum of
hopping gradients, phi force constant of one atom, eta = N <g^2>,
lambda = eta / phi. Internal units: eV and nm. Sums are per atom.
"""
import numpy as np
from scipy.constants import e as charge
from scipy.optimize import brentq

R0 = 0.35                 # bond length, nm
V_SIGMA = 1.0             # eV
V_PI = -0.1               # eV
KAPPA = 3.0 / R0          # decay of hopping, 1/nm
P_REP = 10.0 / R0         # decay of pair repulsion, 1/nm
KT = 0.15                 # electronic smearing, eV
ELECTRONS = 2.0
TO_N_PER_M = charge * 1e18   # eV/nm^2 to N/m

# Twelve neighbours in primitive integer coordinates and in space
I3 = np.eye(3, dtype=int)
half = [I3[0], I3[1], I3[2], I3[0]-I3[1], I3[0]-I3[2], I3[1]-I3[2]]
NEIGH = np.array(half + [-v for v in half])
PRIM = R0 / np.sqrt(2) * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
BONDS = NEIGH @ PRIM

# l = L.S in the basis (px,py,pz) x (up,down), and projectors on j
eps = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[a, b, c] = 1
    eps[a, c, b] = -1
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
LS = sum(np.kron(-1j * eps[a], PAULI[a] / 2) for a in range(3))
PJ = [(0.5*np.eye(6) - LS) / 1.5, (np.eye(6) + LS) / 1.5]
DEG = [2, 4]
assert np.allclose(np.linalg.eigvalsh(LS), [-1, -1, .5, .5, .5, .5])


def hop(R, vpi=V_PI):
    r = np.linalg.norm(R)
    n = R / r
    return np.exp(-KAPPA*(r-R0)) * (vpi*np.eye(3)
                                   + (V_SIGMA-vpi)*np.outer(n, n))


def hop_gradient_z(R, vpi):
    r = np.linalg.norm(R)
    n = R / r
    z = np.array([0., 0., 1.])
    turn = np.outer(z, n) + np.outer(n, z) - 2*n[2]*np.outer(n, n)
    return (-KAPPA*n[2]*hop(R, vpi)
            + np.exp(-KAPPA*(r-R0))*(V_SIGMA-vpi)/r*turn)


def hop_laplacian(R, vpi):
    r = np.linalg.norm(R)
    n = R / r
    quad = np.outer(n, n) - np.eye(3)/3
    return ((KAPPA**2 - 2*KAPPA/r)*hop(R, vpi)
            - 6/r**2*np.exp(-KAPPA*(r-R0))*(V_SIGMA-vpi)*quad)


def spinful(mats):
    return np.array([np.kron(m, np.eye(2)) for m in mats])


def phases(n):
    g = np.arange(n)
    m = np.stack(np.meshgrid(g, g, g, indexing='ij'), -1).reshape(-1, 3)
    return 2*np.pi*(m @ NEIGH.T)/n


def bands(xi, n, vpi=V_PI, stretch=1.0):
    ph = phases(n)
    t = spinful([hop(R*stretch, vpi) for R in BONDS])
    h = np.tensordot(np.cos(ph), t, axes=1) + xi*LS
    E, U = np.linalg.eigh(h)
    return ph, E, U


def fermi(E, mu, kT):
    return 0.5*(1 - np.tanh((E-mu)/(2*kT)))


def chemical_potential(E, kT):
    return brentq(lambda m: fermi(E, m, kT).sum()/len(E) - ELECTRONS,
                  E.min()-5, E.max()+5, xtol=1e-13)


def divided_difference(E1, E2, mu, kT):
    """(f(E1)-f(E2))/(E1-E2), with its limit f' at equal energies."""
    x, y = (E1-mu)/(2*kT), (E2-mu)/(2*kT)
    d = x - y
    safe = np.where(np.abs(d) < 1e-6, 1.0, d)
    ratio = np.where(np.abs(d) < 1e-6, 1.0, np.sinh(safe)/safe)
    return -ratio/(4*kT*np.cosh(x)*np.cosh(y))


def expectation(V, M):
    return np.sum(V.conj()*(M @ V), axis=1).real


def analyse(xi, n=24, kT=KT, vpi=V_PI, width=0.01):
    ph, E, U = bands(xi, n, vpi)
    nk = len(E)
    mu = chemical_potential(E, kT)
    f = fermi(E, mu, kT)
    surf = -divided_difference(E, E, mu, kT)
    grad = spinful([hop_gradient_z(R, vpi) for R in BONDS])
    D = 1j*np.tensordot(np.sin(ph), grad, axes=1)
    W = D @ U
    uj = [expectation(U, P) for P in PJ]
    wj = [expectation(W, P) for P in PJ]
    out = dict(mu=mu)
    N = surf.sum()/nk
    aj = [(surf*u).sum()/nk/g for u, g in zip(uj, DEG)]
    cj = [(surf*w).sum()/nk for w in wj]
    pair = 2*sum(a*c for a, c in zip(aj, cj))
    out.update(N=N, half=DEG[0]*aj[0]/N, chalf=cj[0]/sum(cj),
               pair=pair, g2=3*pair/N**2, eta=3*pair/N)
    # electronic force constant of a single atom
    label = np.round(E.ravel()/width).astype(int)
    _, idx = np.unique(label, return_inverse=True)
    idx = idx.ravel()
    centre = np.bincount(idx, E.ravel())/np.bincount(idx)
    F = divided_difference(centre[:, None], centre[None, :], mu, kT)
    pol = 0.0
    for u, w, g in zip(uj, wj, DEG):
        a = np.bincount(idx, u.ravel())/nk/g
        c = np.bincount(idx, w.ravel())/nk
        pol += 2*(a @ F @ c)
    lap = spinful([hop_laplacian(R, vpi)/3 for R in BONDS])
    D2 = np.tensordot(np.cos(ph), lap, axes=1)
    curv = 2*(f*expectation(U, D2)).sum()/nk
    # uniform stretch
    ell = U.conj().transpose(0, 2, 1) @ LS @ U
    X = KAPPA*xi*ell
    i = np.arange(6)
    ldiag = ell[:, i, i].real
    X[:, i, i] -= KAPPA*E
    Fk = divided_difference(E[:, :, None], E[:, None, :], mu, kT)
    terms = Fk*np.abs(X)**2
    xd = X[:, i, i].real
    intra = (terms[:, i, i].sum()
             - (surf*xd).sum()**2/(-surf.sum()))/nk
    inter = (terms.sum() - terms[:, i, i].sum())/nk
    bond = (f*(E-xi*ldiag)).sum()/nk
    lmean = (surf*ldiag).sum()/surf.sum()
    lvar = (surf*(ldiag-lmean)**2).sum()/surf.sum()
    free = -kT*np.logaddexp(0, -(E-mu)/kT).sum()/nk + mu*ELECTRONS
    out.update(pol=pol, curv=curv, bond=bond, inter=inter, intra=intra,
               sbond=KAPPA**2*bond, free=free, lrms=np.sqrt(lvar))
    return out


def add_lattice(result, reference):
    """Pair repulsion balances the bond force of the reference."""
    B = -KAPPA*reference['bond']/(6*P_REP)
    result['rep'] = 4*B*(P_REP**2 - 2*P_REP/R0)
    result['phi'] = result['rep'] + result['pol'] + result['curv']
    result['stretch'] = (6*B*P_REP**2 + result['sbond']
                         + result['inter'] + result['intra'])
    result['lam'] = result['eta']/result['phi']
    return result


# Test: interband stretch elements from differentiated Hamiltonians
step = 1e-5
phase = 2*np.pi*(NEIGH @ np.array([0.13, 0.29, 0.41]))


def h_at(stretch, xi):
    t = spinful([hop(R*stretch) for R in BONDS])
    return np.tensordot(np.cos(phase), t, axes=1) + xi*LS


for xi in (0.0, 1.0):
    Uk = np.linalg.eigh(h_at(1.0, xi))[1]
    dH = (h_at(1+step, xi) - h_at(1-step, xi))/(2*step*R0)
    numeric = Uk.conj().T @ dH @ Uk
    formula = KAPPA*xi*(Uk.conj().T @ LS @ Uk)
    off = ~np.eye(6, dtype=bool)
    assert np.allclose(numeric[off], formula[off], atol=1e-6)

# Test: stretch stiffness from free-energy differences at fixed filling


def free_energy(xi, n, stretch):
    E = bands(xi, n, stretch=stretch)[1]
    mu = chemical_potential(E, KT)
    return (-KT*np.logaddexp(0, -(E-mu)/KT).sum()/len(E) + mu*ELECTRONS)


s = 1e-3
numeric_stretch = (free_energy(1.0, 8, 1+s) + free_energy(1.0, 8, 1-s)
                   - 2*free_energy(1.0, 8, 1.0))/(s*R0)**2
r8 = analyse(1.0, n=8)
formula_stretch = r8['sbond'] + r8['inter'] + r8['intra']
assert abs(numeric_stretch/formula_stretch - 1) < 2e-3

# Test: explicit pair sum for displacement along x, numerical gradients
small = analyse(1.0, n=4, width=1e-6)
ph4, E4, U4 = bands(1.0, 4)
dx = np.array([1e-5*R0, 0, 0])
gx = spinful([(hop(R+dx)-hop(R-dx))/(2*dx[0]) for R in BONDS])
D4 = np.tensordot(np.exp(1j*ph4), gx, axes=1)
w4 = -divided_difference(E4, E4, small['mu'], KT)
pair_sum = 0.0
for k in range(len(E4)):
    g = U4.conj().transpose(0, 2, 1) @ (D4 - D4[k]) @ U4[k]
    pair_sum += np.sum(w4[:, :, None]*w4[k]*np.abs(g)**2)
pair_sum /= len(E4)**2
assert abs(pair_sum/small['pair'] - 1) < 1e-6

# Test: force constant by moving one atom in a periodic 64-atom crystal


def crystal_potential(shift, n=4, xi=1.0):
    h = np.zeros((3*n**3, 3*n**3))
    sites = np.array(list(np.ndindex(n, n, n)))
    for i, site in enumerate(sites):
        for v, R in zip(NEIGH, BONDS):
            j = int(np.ravel_multi_index(tuple((site+v) % n), (n, n, n)))
            move = np.array([0, 0, shift*((j == 0) - (i == 0))])
            h[3*i:3*i+3, 3*j:3*j+3] += hop(R+move)
    full = np.kron(h, np.eye(2)) + np.kron(np.eye(n**3), xi*LS)
    E = np.linalg.eigvalsh(full)
    return -KT*np.logaddexp(0, -(E-small['mu'])/KT).sum()


du = 0.002*R0
moved = (crystal_potential(du) + crystal_potential(-du)
         - 2*crystal_potential(0.0))/du**2
assert abs(moved/(small['pol']+small['curv']) - 1) < 2e-3

# Worked example
XIS = [0.0, 0.5, 1.0, 1.5]
res = [analyse(x) for x in XIS]
for r in res:
    add_lattice(r, res[0])


def row(name, values, fmt='9.4f'):
    print(f"{name:<39}" + ''.join(format(v, fmt) for v in values))


print(f"bond length {R0} nm; V_sigma {V_SIGMA} eV; V_pi {V_PI} eV")
print(f"kappa {KAPPA:.4f} 1/nm; repulsion decay {P_REP:.4f} 1/nm")
print(f"smearing {KT} eV; electrons per atom {ELECTRONS:.0f}; mesh 24^3")
row("xi (eV)", XIS)
row("Fermi level (eV)", [r['mu'] for r in res])
row("free-energy change (eV/atom)", [r['free']-res[0]['free'] for r in res])
row("hopping energy (eV/atom)", [r['bond'] for r in res])
row("DOS N, both spins (1/eV/atom)", [r['N'] for r in res])
row("j=1/2 fraction at Fermi level", [r['half'] for r in res])
row("j=1/2 fraction of D|u> weight", [r['chalf'] for r in res])
row("rms spread of <l> on Fermi surface", [r['lrms'] for r in res])
row("rms stretch element from l (eV/nm)",
    [KAPPA*x*r['lrms'] for x, r in zip(XIS, res)])
row("mean g^2, 3 directions (eV^2/nm^2)", [r['g2'] for r in res], '9.2f')
print("Uniform stretch, stiffness per atom (N/m):")
for key, name in [('sbond', 'hopping curvature'),
                  ('inter', 'interband polarization'),
                  ('intra', 'Fermi-surface polarization'),
                  ('stretch', 'total with repulsion')]:
    row("  "+name, [r[key]*TO_N_PER_M for r in res], '9.3f')
print("One displaced atom, force constant (N/m):")
for key, name in [('rep', 'repulsion'), ('curv', 'hopping curvature'),
                  ('pol', 'electronic polarization'), ('phi', 'total phi'),
                  ('eta', 'coupling factor eta')]:
    row("  "+name, [r[key]*TO_N_PER_M for r in res], '9.3f')
row("lambda_E = eta/phi", [r['lam'] for r in res])
print("Ratios to xi = 0:")
for key, name in [('N', 'N'), ('g2', 'mean g^2'), ('eta', 'eta'),
                  ('phi', 'phi'), ('lam', 'lambda_E')]:
    row("  "+name, [r[key]/res[0][key] for r in res])
row("  rms phonon frequency",
    [np.sqrt(r['phi']/res[0]['phi']) for r in res])

print("Ratios xi = 1 eV to xi = 0, varied settings:")
print(f"{'':<25}{'N':>8}{'g^2':>8}{'phi':>8}{'lambda':>8}")
for name, options in [('mesh 30^3', dict(n=30)),
                      ('smearing 0.10 eV', dict(kT=0.10)),
                      ('V_pi = -0.2 eV', dict(vpi=-0.2))]:
    zero = analyse(0.0, **options)
    one = analyse(1.0, **options)
    add_lattice(zero, zero)
    add_lattice(one, zero)
    print(f"  {name:<23}" + ''.join(f"{one[q]/zero[q]:8.4f}"
                                  for q in ('N', 'g2', 'phi', 'lam')))
print("Tests, calculated / formula:")
print(f"  stretch stiffness, 8^3 mesh: {numeric_stretch/formula_stretch:.6f}")
print(f"  Fermi-surface pair sum: {pair_sum/small['pair']:.8f}")
print(f"  64-atom force constant: {moved/(small['pol']+small['curv']):.6f}")
print("OK")
```

It prints:

```
bond length 0.35 nm; V_sigma 1.0 eV; V_pi -0.1 eV
kappa 8.5714 1/nm; repulsion decay 28.5714 1/nm
smearing 0.15 eV; electrons per atom 2; mesh 24^3
xi (eV)                                   0.0000   0.5000   1.0000   1.5000
Fermi level (eV)                         -0.8289  -0.8349  -0.8302  -0.7921
free-energy change (eV/atom)              0.0000  -0.0658  -0.2690  -0.6130
hopping energy (eV/atom)                 -5.0654  -4.9967  -4.7828  -4.4306
DOS N, both spins (1/eV/atom)             0.5385   0.5551   0.6002   0.6480
j=1/2 fraction at Fermi level             0.3333   0.3410   0.3079   0.2580
j=1/2 fraction of D|u> weight             0.3333   0.4021   0.4755   0.5314
rms spread of <l> on Fermi surface        0.0011   0.1204   0.2598   0.3702
rms stretch element from l (eV/nm)        0.0000   0.5158   2.2268   4.7599
mean g^2, 3 directions (eV^2/nm^2)        265.70   265.88   263.07   255.69
Uniform stretch, stiffness per atom (N/m):
  hopping curvature                      -59.625  -58.816  -56.299  -52.153
  interband polarization                   0.000   -1.601   -6.185  -12.156
  Fermi-surface polarization              -0.458   -0.545   -1.114   -2.945
  total with repulsion                   138.667  137.788  135.152  131.497
One displaced atom, force constant (N/m):
  repulsion                              106.000  106.000  106.000  106.000
  hopping curvature                        9.566    9.442    9.105    8.616
  electronic polarization                -50.471  -50.484  -50.277  -49.225
  total phi                               65.095   64.958   64.828   65.392
  coupling factor eta                     22.925   23.644   25.299   26.545
lambda_E = eta/phi                        0.3522   0.3640   0.3902   0.4059
Ratios to xi = 0:
  N                                       1.0000   1.0307   1.1146   1.2033
  mean g^2                                1.0000   1.0007   0.9901   0.9623
  eta                                     1.0000   1.0314   1.1036   1.1579
  phi                                     1.0000   0.9979   0.9959   1.0046
  lambda_E                                1.0000   1.0336   1.1081   1.1527
  rms phonon frequency                    1.0000   0.9989   0.9980   1.0023
Ratios xi = 1 eV to xi = 0, varied settings:
                                N     g^2     phi  lambda
  mesh 30^3                1.1146  0.9927  0.9958  1.1112
  smearing 0.10 eV         1.1260  0.9795  0.9937  1.1099
  V_pi = -0.2 eV           1.1149  0.9941  0.9956  1.1133
Tests, calculated / formula:
  stretch stiffness, 8^3 mesh: 1.000001
  Fermi-surface pair sum: 1.00000000
  64-atom force constant: 0.999997
OK
```
